# How much warming shifts a million-Q silicon resonance by one linewidth: test program

```python
# Result under test: a resonance of quality factor Q moves by one full
# linewidth when silicon warms by dT = n / (Q * G * beta), where
# n = silicon index, beta = dn/dT, G = electric-energy fraction in silicon.
# Test object: planar Si/SiO2 microcavity in air, solved as an open system.
# u = k*LAM/(2 pi) is the scaled (complex) frequency; time factor exp(-i w t).
# E is the field and F = (dE/dx)/k; pole: u = u'(1 - i/(2Q)).
import numpy as np
from scipy.optimize import brentq
from scipy.constants import c, e, k as k_B, m_e, epsilon_0, pi

LAM = 1550e-9           # design vacuum wavelength, m
N_SI, N_OX = 3.48, 1.444
BETA = 1.8e-4           # silicon dn/dT, 1/K (rough)
BETA_OX = 1.0e-5        # silica dn/dT, 1/K (rough)
ALPHA_SI, ALPHA_OX = 2.6e-6, 0.5e-6   # linear expansion, 1/K (rough)
SLOPE = -0.078e6        # silicon dn/dlambda, 1/m (rough)
Q_TARGET = 1e6
PAIRS, HALF_WAVES = 7, 4
T_ROOM = 300.0


def march(u, pairs=PAIRS, dT=0.0, kappa=0.0, slope=0.0, beta_ox=0.0,
          a_si=0.0, a_ox=0.0, dn=0.0):
    """Carry an outgoing wave from the left edge through all layers."""
    k = 2 * pi * u / LAM
    n_si = N_SI + 1j * kappa + BETA * dT + dn + slope * LAM * (1 / u - 1)
    n_ox = N_OX + beta_ox * dT
    d_si = LAM / (4 * N_SI) * (1 + a_si * dT)
    d_ox = LAM / (4 * N_OX) * (1 + a_ox * dT)
    high, low = (True, n_si, d_si), (False, n_ox, d_ox)
    core = (True, n_si, 2 * HALF_WAVES * d_si)
    stack = [high, low] * pairs + [core] + [low, high] * pairs
    E, F = 1.0 + 0j, -1j
    record = []
    for is_si, n, d in stack:
        record.append((is_si, n, d, E, F))
        phase = k * n * d
        co, si = np.cos(phase), np.sin(phase)
        E, F = E * co + F * si / n, -n * E * si + F * co
    return record, E, F


def incoming(u, **kw):
    """Incoming amplitude on the right for unit outgoing wave on the left."""
    _, E, F = march(u, **kw)
    return (E + 1j * F) / 2


def transmission(u, **kw):
    return 1 / abs(incoming(u, **kw))**2


def pole(**kw):
    u, h = 1.0 + 0j, 1e-5
    for _ in range(12):
        slope_f = (incoming(u + h, **kw) - incoming(u - h, **kw)) / (2 * h)
        u = u - incoming(u, **kw) / slope_f
    return u


def quality(u):
    return -u.real / (2 * u.imag)


def shift_rate(**kw):
    """Relative frequency change per kelvin from two re-solved stacks."""
    return (pole(dT=1.0, **kw) - pole(dT=-1.0, **kw)) / (2 * pole(**kw))


def field_integrals(**kw):
    """Return first-order complex shift rate and silicon energy fraction."""
    u = pole(**kw)
    k = 2 * pi * u / LAM
    record, E_right, _ = march(u, **kw)
    x, w = np.polynomial.legendre.leggauss(40)
    top = bottom = 0j
    energy = {True: 0.0, False: 0.0}
    for is_si, n, d, E, F in record:
        s = (x + 1) * d / 2
        field = E * np.cos(n * k * s) + F * np.sin(n * k * s) / n
        square = np.sum(w * field**2) * d / 2
        n_group = n - (kw.get("slope", 0.0) * LAM / u if is_si else 0)
        bottom += 2 * n * n_group * square
        if is_si:
            top += 2 * n * BETA * square
        energy[is_si] += (n * n).real * np.sum(w * abs(field)**2) * d / 2
    bottom += 1j / k * (1 + E_right**2)
    return -top / bottom, energy[True] / (energy[True] + energy[False])


# Choose silicon absorption so that the total quality factor is the target.
kappa = brentq(lambda q: quality(pole(kappa=q)) - Q_TARGET, 0, 5e-6,
               xtol=1e-15)
u_cold = pole(kappa=kappa)
Q = quality(u_cold)
Q_rad = quality(pole())
rate_formula, G = field_integrals(kappa=kappa)
rate_solved = shift_rate(kappa=kappa)
dT_bulk = N_SI / (Q * BETA)
dT_formula = N_SI / (Q * G * BETA)

# Open-system perturbation formula against re-solved poles.
assert abs(rate_formula / rate_solved - 1) < 1e-6
rate_disp, _ = field_integrals(kappa=kappa, slope=SLOPE)
assert abs(rate_disp / shift_rate(kappa=kappa, slope=SLOPE) - 1) < 1e-6

# A leaky one-pair cavity: the open formula holds, the energy fraction fails.
rate_leaky, G_leaky = field_integrals(pairs=1)
solved_leaky = shift_rate(pairs=1)
error_open = abs(rate_leaky / solved_leaky - 1)
error_energy = abs(-G_leaky * BETA / N_SI / solved_leaky - 1)
assert error_open < 1e-6 and error_energy > 1e-3

# Closed forms for energy fraction and leakage of the quarter-wave stack.
r = (N_OX / N_SI)**2
S_si = 2 * HALF_WAVES * N_SI + 2 * N_OX**2 / N_SI / (1 - r)
S_all = S_si + 2 * N_OX / (1 - r)
G_closed = S_si / S_all
Q_rad_closed = pi * S_all / (8 * r**PAIRS)
assert abs(G_closed / G - 1) < 1e-3
assert abs(Q_rad_closed / Q_rad - 1) < 1e-3

# Loss budget and peak transmission.
Q_abs = N_SI / (2 * kappa * G)
assert abs((1 / Q_rad + 1 / Q_abs) * Q - 1) < 1e-4
u0 = u_cold.real
peak = transmission(u0, kappa=kappa)
assert abs(peak / (Q / Q_rad)**2 - 1) < 1e-3

# Spectral width measured on the real frequency axis.
def half(u):
    return transmission(u, kappa=kappa) / peak - 0.5


right = brentq(half, u0, u0 + 3 / Q, xtol=1e-15)
left = brentq(half, u0 - 3 / Q, u0, xtol=1e-15)
width = right - left
assert abs(width * Q / u0 - 1) < 1e-4

# Warm the stack until a fixed laser transmits one fifth of the peak.
dT_laser = brentq(lambda t: transmission(u0, kappa=kappa, dT=t) / peak - 0.2,
                  0, 0.1, xtol=1e-12)
assert abs(dT_laser / dT_formula - 1) < 1e-3

# Re-solve with the effects left out of the simple estimate.
effects = {
    "silica dn/dT": dict(beta_ox=BETA_OX),
    "layer expansion": dict(a_si=ALPHA_SI, a_ox=ALPHA_OX),
    "silicon dispersion": dict(slope=SLOPE),
}
together = {}
for option in effects.values():
    together.update(option)
effects["all three"] = together
dT_effects = {name: -1 / (Q * shift_rate(kappa=kappa, **opt).real)
              for name, opt in effects.items()}
assert all(0.015 < t < 0.025 for t in
           [dT_bulk, dT_formula, *dT_effects.values()])

# Micron-sized suspended cavity: self-heating and thermal fluctuations.
R_TH = 5e4              # thermal resistance, K/W (rough)
HEAT_VOLUME = 1e-18     # m^3
HEAT_DENSITY = 1.66e6   # silicon heat capacity, J/(m^3 K) (rough)
power = dT_formula / R_TH
dT_noise = T_ROOM * np.sqrt(k_B / (HEAT_DENSITY * HEAT_VOLUME))


# Energy variance of a quantum oscillator versus kT^2 times heat capacity.
def oscillator(t):
    level = np.arange(400)
    p = np.exp(-level / t)
    p /= p.sum()
    mean = p @ level
    return mean, p @ level**2 - mean**2


heat_cap = (oscillator(3.001)[0] - oscillator(2.999)[0]) / 0.002
assert abs(oscillator(3.0)[1] / (9 * heat_cap) - 1) < 1e-5

# Electron-hole density whose Drude response cancels one linewidth.
M_EL, M_HOLE = 0.26, 0.39   # conductivity masses / electron mass (rough)
omega = 2 * pi * c / LAM
dn_line = N_SI / (Q * G)
inverse_mass = (1 / M_EL + 1 / M_HOLE) / m_e
density = 2 * N_SI * dn_line * epsilon_0 * omega**2 / (e**2 * inverse_mass)
eps_drude = N_SI**2 - density * e**2 * inverse_mass / (epsilon_0 * omega**2)
u_carrier = pole(kappa=kappa, dn=np.sqrt(eps_drude) - N_SI)
assert abs((u_carrier.real / u0 - 1) * Q - 1) < 1e-3

print(f"design wavelength: {LAM*1e9:.0f} nm")
print(f"silicon index: {N_SI:.2f}; silica index: {N_OX:.3f}")
print(f"silicon dn/dT: {BETA:.2e} 1/K")
print(f"mirror pairs per side: {PAIRS}; core half-waves: {HALF_WAVES}")
print(f"core thickness: {HALF_WAVES*LAM/(2*N_SI)*1e9:.1f} nm")
print(f"quarter-wave Si: {LAM/(4*N_SI)*1e9:.1f} nm")
print(f"quarter-wave SiO2: {LAM/(4*N_OX)*1e9:.1f} nm")
print(f"total Q: {Q:.4e}")
print(f"radiative Q, pole: {Q_rad:.4e}; closed form: {Q_rad_closed:.4e}")
print(f"absorptive Q: {Q_abs:.4e}")
print(f"silicon kappa: {kappa:.3e}")
loss_cm = 4 * pi * kappa / LAM / 100
print(f"silicon absorption: {loss_cm:.4f} 1/cm")
print(f"same absorption: {10*np.log10(np.e)*loss_cm:.3f} dB/cm")
print(f"linewidth: {LAM/Q*1e12:.3f} pm")
print(f"linewidth in frequency: {c/LAM/Q/1e6:.1f} MHz")
print(f"photon energy lifetime: {Q/omega*1e9:.3f} ns")
print(f"measured spectral width times Q: {width*Q/u0:.6f}")
print(f"ratio r: {r:.5f}; S_Si: {S_si:.3f}; S: {S_all:.3f}")
print(f"energy fraction, quadrature: {G:.5f}; closed: {G_closed:.5f}")
print(f"index change for one linewidth: {dn_line:.3e}")
print(f"warming, all energy in silicon: {dT_bulk:.5f} K")
print(f"warming, stack formula: {dT_formula:.5f} K")
print(f"warming, from laser transmission: {dT_laser:.5f} K")
print(f"wavelength shift rate: {-rate_solved.real*LAM*1e12:.2f} pm/K")
print(f"peak transmission: {peak:.4f}")
after = transmission(u0, kappa=kappa, dT=dT_formula)
print(f"transmission after warming / peak: {after/peak:.5f}")
print(f"one-pair cavity Q: {quality(pole(pairs=1)):.2f}")
print(f"one-pair relative error, open formula: {error_open:.1e}")
print(f"one-pair relative error, energy fraction: {error_energy:.2e}")
print(f"silica dn/dT: {BETA_OX:.1e} 1/K")
print(f"expansion Si: {ALPHA_SI:.1e}; SiO2: {ALPHA_OX:.1e} 1/K")
print(f"silicon dn/dlambda: {SLOPE*1e-6:.3f} 1/um")
print(f"silicon group index: {N_SI-LAM*SLOPE:.3f}")
for name, value in dT_effects.items():
    change = 100 * (value / dT_formula - 1)
    print(f"warming with {name}: {value:.5f} K ({change:+.2f} %)")
print(f"thermal resistance: {R_TH:.1e} K/W")
print(f"absorbed power for one linewidth: {power*1e6:.3f} uW")
print(f"heat volume: {HEAT_VOLUME*1e18:.1f} um^3")
print(f"heat capacity per volume: {HEAT_DENSITY:.2e} J/(m^3 K)")
print(f"rms temperature fluctuation at {T_ROOM:.0f} K: {dT_noise*1e3:.3f} mK")
print(f"fluctuation / one-linewidth warming: {dT_noise/dT_formula:.4f}")
print(f"carrier masses: {M_EL:.2f} and {M_HOLE:.2f} electron masses")
print(f"cancelling pair density: {density*1e-6:.3e} 1/cm^3")
print("no test failed")
```

Running it gives:

```
design wavelength: 1550 nm
silicon index: 3.48; silica index: 1.444
silicon dn/dT: 1.80e-04 1/K
mirror pairs per side: 7; core half-waves: 4
core thickness: 890.8 nm
quarter-wave Si: 111.4 nm
quarter-wave SiO2: 268.4 nm
total Q: 1.0000e+06
radiative Q, pole: 2.8694e+06; closed form: 2.8694e+06
absorptive Q: 1.5349e+06
silicon kappa: 1.269e-06
silicon absorption: 0.1029 1/cm
same absorption: 0.447 dB/cm
linewidth: 1.550 pm
linewidth in frequency: 193.4 MHz
photon energy lifetime: 0.823 ns
measured spectral width times Q: 1.000000
ratio r: 0.17218; S_Si: 29.288; S: 32.776
energy fraction, quadrature: 0.89356; closed: 0.89356
index change for one linewidth: 3.895e-06
warming, all energy in silicon: 0.01933 K
warming, stack formula: 0.02164 K
warming, from laser transmission: 0.02164 K
wavelength shift rate: 71.64 pm/K
peak transmission: 0.1215
transmission after warming / peak: 0.19999
one-pair cavity Q: 72.48
one-pair relative error, open formula: 1.6e-09
one-pair relative error, energy fraction: 2.17e-02
silica dn/dT: 1.0e-05 1/K
expansion Si: 2.6e-06; SiO2: 5.0e-07 1/K
silicon dn/dlambda: -0.078 1/um
silicon group index: 3.601
warming with silica dn/dT: 0.02130 K (-1.57 %)
warming with layer expansion: 0.02058 K (-4.89 %)
warming with silicon dispersion: 0.02231 K (+3.10 %)
warming with all three: 0.02090 K (-3.40 %)
thermal resistance: 5.0e+04 K/W
absorbed power for one linewidth: 0.433 uW
heat volume: 1.0 um^3
heat capacity per volume: 1.66e+06 J/(m^3 K)
rms temperature fluctuation at 300 K: 0.865 mK
fluctuation / one-linewidth warming: 0.0400
carrier masses: 0.26 and 0.39 electron masses
cancelling pair density: 1.962e+15 1/cm^3
no test failed
```
